# Half-voltage and third-voltage biasing of a crossbar: power in unselected cells: test program

```python
"""Unselected-cell power in an N by N crossbar of identical ohmic cells.
Result under test, with cell conductance G and selected-cell voltage V:
  half-voltage scheme   P_half  = (N-1) G V^2 / 2
  third-voltage scheme  P_third = (N^2-1) G V^2 / 9
so P_half < P_third exactly for N >= 4 (among N >= 2).
Selected word line at V, selected bit line at 0; cell voltage = word - bit.
Every other cell counts as unselected. Wires are ideal in the main result.
"""
from fractions import Fraction as F
import numpy as np
import sympy as sp
from scipy import constants as const
from scipy.sparse import coo_matrix
from scipy.sparse.linalg import spsolve

# Voltages of the other word lines and other bit lines, in units of V
SCHEMES = {"half": (F(1, 2), F(1, 2)), "third": (F(1, 3), F(2, 3))}


def line_voltages(n, scheme):
    word, bit = SCHEMES[scheme]
    return [F(1)] + [word] * (n - 1), [F(0)] + [bit] * (n - 1)


def summed_power(n, scheme):
    """Explicit sum over unselected cells, in units of G V^2."""
    words, bits = line_voltages(n, scheme)
    return sum((words[i] - bits[j]) ** 2
               for i in range(n) for j in range(n) if (i, j) != (0, 0))


def formula_power(n, scheme):
    return F(n - 1, 2) if scheme == "half" else F(n * n - 1, 9)


def regulated_power(n, scheme):
    """Power drawn from V when shared rails use linear regulators (G V^2)."""
    words, bits = line_voltages(n, scheme)
    rails = {}
    for i in range(n):
        for j in range(n):
            if (i, j) != (0, 0):
                current = words[i] - bits[j]
                rails[words[i]] = rails.get(words[i], F(0)) + current
                rails[bits[j]] = rails.get(bits[j], F(0)) - current
    return sum(c for c in rails.values() if c > 0)


for n in range(2, 31):
    for scheme in SCHEMES:
        assert summed_power(n, scheme) == formula_power(n, scheme)
    assert (summed_power(n, "half") < summed_power(n, "third")) == (n >= 4)
    assert regulated_power(n, "half") == F(n - 1, 2)
    assert regulated_power(n, "third") == F((n - 1) ** 2, 3)

# All N >= 4 at once: write N = 4 + k and inspect the polynomial in k
k = sp.symbols("k", nonnegative=True)
size = 4 + k
gap = sp.expand((size**2 - 1) / 9 - (size - 1) / 2)
assert all(c > 0 for c in sp.Poly(gap, k).all_coeffs())
assert sp.expand(gap - (k + 3) * (2 * k + 1) / 18) == 0

# Smallest possible largest stress over all common biases of other lines
grid = np.linspace(0, 1, 301)
wa, ba = np.meshgrid(grid, grid, indexing="ij")
stress = np.maximum(np.maximum(abs(1 - ba), abs(wa)), abs(wa - ba))
least_stress = stress.min()
assert abs(least_stress - 1 / 3) < 1e-9

# Worked example: rough values for voltage-controlled MgO junctions
N, V = 32, 1.0
diameter, ra_product, barrier = 50e-9, 500e-12, 1.4e-9   # m, ohm m^2, m
pulse = 1e-9                                             # s
area = np.pi * diameter**2 / 4
R = ra_product / area
G = 1 / R
power = {s: float(formula_power(N, s)) * G * V**2 for s in SCHEMES}
ratio = power["third"] / power["half"]


def cell_voltages(scheme):
    words, bits = line_voltages(N, scheme)
    return V * np.subtract.outer(np.array(words, float),
                                 np.array(bits, float))


# Wire resistance: full nodal solution, selected cell at the far corner
def wired_network(scheme, segment_ohm):
    words, bits = line_voltages(N, scheme)
    words, bits = words[::-1], bits[::-1]
    rows, cols, vals = [], [], []
    source = np.zeros(2 * N * N)
    g_wire = 1 / segment_ohm

    def connect(a, b, g):
        rows.extend((a, b, a, b))
        cols.extend((a, b, b, a))
        vals.extend((g, g, -g, -g))

    def drive(a, voltage):
        rows.append(a)
        cols.append(a)
        vals.append(g_wire)
        source[a] += g_wire * float(voltage) * V

    for i in range(N):
        for j in range(N):
            w, b = i * N + j, N * N + i * N + j
            connect(w, b, G)
            if j == 0:
                drive(w, words[i])
            else:
                connect(w, w - 1, g_wire)
            if i == 0:
                drive(b, bits[j])
            else:
                connect(b, b - N, g_wire)
    matrix = coo_matrix((vals, (rows, cols))).tocsc()
    nodes = spsolve(matrix, source)
    drop = (nodes[:N * N] - nodes[N * N:]).reshape(N, N)
    selected = drop[-1, -1]
    return G * (np.sum(drop**2) - selected**2), selected


for scheme in SCHEMES:
    nearly_ideal, _ = wired_network(scheme, 0.01)
    assert abs(nearly_ideal / power[scheme] - 1) < 1e-3

pitch, wire_width, wire_height, resistivity = 100e-9, 50e-9, 100e-9, 5e-8
segment = resistivity * pitch / (wire_width * wire_height)
wired = {s: wired_network(s, segment) for s in SCHEMES}
wired_ratio = wired["third"][0] / wired["half"][0]
assert wired_ratio > 1
line_current = {}
for s in SCHEMES:
    v = cell_voltages(s)
    line_current[s] = G * max(abs(v.sum(0)).max(), abs(v.sum(1)).max())
density = {s: line_current[s] / (wire_width * wire_height) for s in SCHEMES}

# Unequal cells: parallel on the selected lines, antiparallel elsewhere
tmr = 1.0


def unequal_ratio(n):
    conduct = np.full((n, n), 1 / (1 + tmr))
    conduct[0, :] = conduct[:, 0] = 1
    conduct[0, 0] = 0
    out = {}
    for s in SCHEMES:
        words, bits = line_voltages(n, s)
        v = np.subtract.outer(np.array(words, float), np.array(bits, float))
        out[s] = np.sum(conduct * v**2)
    return out["third"] / out["half"]


unequal_first = next(n for n in range(2, 99) if unequal_ratio(n) > 1 + 1e-9)
assert unequal_ratio(N) > 1

# Tunnel current by energy quadrature, mean-barrier transmission
height, mass_ratio = 1.0, 0.4                            # eV, electron masses
decay = 2 * barrier * np.sqrt(2 * mass_ratio * const.m_e * const.e) / const.hbar


def tunnel_current(bias, temperature):
    kt = const.k * temperature / const.e
    energy = np.linspace(-5, 2, 70001)
    supply = kt * (np.logaddexp(0, -energy / kt)
                   - np.logaddexp(0, -(energy + bias) / kt))
    through = np.exp(-decay * np.sqrt(np.maximum(height - bias / 2 - energy, 0)))
    return np.trapezoid(through * supply, energy) if hasattr(np, "trapezoid") \
        else np.trapz(through * supply, energy)


small = 1e-3
low_bias = tunnel_current(small, 300) / small
rise = {s: tunnel_current(u, 300) / u / low_bias
        for s, u in (("half", V / 2), ("third", V / 3))}
curved_factor = rise["third"] / rise["half"]
curved_ratio = ratio * curved_factor
curved_first = next(n for n in range(2, 99) if curved_factor
                    * float(summed_power(n, "third") / summed_power(n, "half")) > 1)
hot_change = tunnel_current(small, 358) / small / low_bias - 1
assert curved_ratio > 1

# Charging: each capacitor loses C v^2 over one rise and fall of the pulse
cell_cap = 9.8 * const.epsilon_0 * area / barrier
line_cap = 0.2e-9 * N * pitch                            # 0.2 fF per um
charging = {}
for s in SCHEMES:
    v = cell_voltages(s)
    words, bits = line_voltages(N, s)
    lines = sum(float(u) ** 2 for u in words[1:] + bits[1:]) * V**2
    charging[s] = cell_cap * (np.sum(v**2) - V**2) + line_cap * lines
energy_pulse = {s: power[s] * pulse for s in SCHEMES}
charged_ratio = ((energy_pulse["third"] + charging["third"])
                 / (energy_pulse["half"] + charging["half"]))
assert charged_ratio > 1

# Steady heating through 1 um of oxide (1.4 W/m/K), no sideways spreading,
# for writes spread evenly over the array (in the half-voltage
# scheme, rewriting one cell puts all of this heat on its two lines)
heating = {s: power[s] * 1e-6 / (1.4 * (N * pitch) ** 2) for s in SCHEMES}

# Disturbance: barrier/kT = 60 (1 - v/V), attempt time 1 ns
stability, attempt = 60.0, 1e-9
flips = {}
for s in SCHEMES:
    rate = np.exp(-stability * (1 - cell_voltages(s) / V)) / attempt
    rate[0, 0] = 0
    flips[s] = rate.sum() * pulse
assert flips["half"] > flips["third"]

print("Power in units of G V^2 (half, third) and ratio third/half:")
for n in (2, 3, 4, 5, N):
    a, b = summed_power(n, "half"), summed_power(n, "third")
    print(f" N = {n}: {float(a):.4f}, {float(b):.4f}, {float(b / a):.4f}")
print(f"Least possible largest stress: {least_stress:.4f} V_selected")
print(f"Example: N = {N}, V = {V:.1f} V, pulse = {pulse*1e9:.1f} ns")
print(f"Diameter {diameter*1e9:.0f} nm, barrier {barrier*1e9:.1f} nm")
print(f"Resistance-area product: {ra_product*1e12:.0f} ohm um^2")
print(f"Junction area: {area*1e12:.6f} um^2")
print(f"Cell resistance: {R/1e3:.1f} kohm")
print(f"G V^2 (selected-cell power): {G*V**2*1e6:.3f} uW")
for s in SCHEMES:
    print(f"[{s}] unselected power: {power[s]*1e6:.1f} uW")
    print(f"[{s}] energy per pulse: {energy_pulse[s]*1e15:.1f} fJ")
    print(f"[{s}] regulated supply: {float(regulated_power(N,s))*G*V**2*1e6:.1f} uW")
    print(f"[{s}] power with wires: {wired[s][0]*1e6:.2f} uW")
    print(f"[{s}] selected cell with wires: {wired[s][1]:.4f} V")
    print(f"[{s}] largest line current: {line_current[s]*1e6:.1f} uA")
    print(f"[{s}] current density: {density[s]/1e10:.2f} MA/cm^2")
    print(f"[{s}] tunnel conductance / low-bias value: {rise[s]:.3f}")
    print(f"[{s}] charging energy per pulse: {charging[s]*1e15:.1f} fJ")
    print(f"[{s}] steady heating: {heating[s]:.1f} K")
    print(f"[{s}] expected flips per pulse: {flips[s]:.2e}")
print(f"Ratio third/half, ideal: {ratio:.3f}")
print(f"Ratio with wires ({segment:.1f} ohm per cell): {wired_ratio:.3f}")
print(f"Ratio, unequal cells (TMR {tmr*100:.0f} %): {unequal_ratio(N):.3f}")
print(f"Smallest N favouring half, unequal cells: {unequal_first}")
print(f"Ratio with curved tunnel current: {curved_ratio:.3f}")
print(f"Smallest N favouring half, curved current: {curved_first}")
print(f"Ratio with charging energy: {charged_ratio:.3f}")
print(f"Conductance change, 300 K to 358 K: {hot_change*100:.2f} %")
print(f"Barrier field, selected cell: {V/barrier/1e8:.2f} MV/cm")
print("verified")
```

It prints:

```
Power in units of G V^2 (half, third) and ratio third/half:
 N = 2: 0.5000, 0.3333, 0.6667
 N = 3: 1.0000, 0.8889, 0.8889
 N = 4: 1.5000, 1.6667, 1.1111
 N = 5: 2.0000, 2.6667, 1.3333
 N = 32: 15.5000, 113.6667, 7.3333
Least possible largest stress: 0.3333 V_selected
Example: N = 32, V = 1.0 V, pulse = 1.0 ns
Diameter 50 nm, barrier 1.4 nm
Resistance-area product: 500 ohm um^2
Junction area: 0.001963 um^2
Cell resistance: 254.6 kohm
G V^2 (selected-cell power): 3.927 uW
[half] unselected power: 60.9 uW
[half] energy per pulse: 60.9 fJ
[half] regulated supply: 60.9 uW
[half] power with wires: 60.68 uW
[half] selected cell with wires: 0.9978 V
[half] largest line current: 64.8 uA
[half] current density: 1.30 MA/cm^2
[half] tunnel conductance / low-bias value: 1.214
[half] charging energy per pulse: 11.8 fJ
[half] steady heating: 4.2 K
[half] expected flips per pulse: 5.80e-12
[third] unselected power: 446.4 uW
[third] energy per pulse: 446.4 fJ
[third] regulated supply: 1257.9 uW
[third] power with wires: 444.29 uW
[third] selected cell with wires: 0.9985 V
[third] largest line current: 44.5 uA
[third] current density: 0.89 MA/cm^2
[third] tunnel conductance / low-bias value: 1.090
[third] charging energy per pulse: 24.9 fJ
[third] steady heating: 31.1 K
[third] expected flips per pulse: 2.63e-16
Ratio third/half, ideal: 7.333
Ratio with wires (1.0 ohm per cell): 7.322
Ratio, unequal cells (TMR 100 %): 3.889
Smallest N favouring half, unequal cells: 7
Ratio with curved tunnel current: 6.587
Smallest N favouring half, curved current: 5
Ratio with charging energy: 6.484
Conductance change, 300 K to 358 K: 0.89 %
Barrier field, selected cell: 7.14 MV/cm
verified
```
